**Ladder rates of a damped Si–H bond oscillator**

For a harmonic bond mode coupled weakly and linearly to a thermal bath, the secular approximation gives the downward rate nκ(N+1) and the upward rate (n+1)κN. Here n is the vibrational quantum number, κ the energy relaxation rate and N the Bose occupation at the bond frequency ω. The program asserts that phase-averaging the full second-order generator yields these rates and removes the coupling of populations to coherences. It also asserts that, at the three sampled times κt = 0.25, 0.5 and 1, the ladder populations agree with those of a 700-mode Hamiltonian to better than 0.02 at κ/ω = 0.005. The largest difference at these times is 0.0051; at other times it can be larger. For a two-phonon bath, it asserts that the time integral of the correlation function agrees with the phonon-sum formula and with detailed balance. In the example (0.08 eV, 400 K, 10 ps), level lifetimes fall from 7.54 ps at n = 1 to 1.61 ps at n = 5. The output also sizes anharmonicity, twofold degeneracy, barrier escape and carrier excitation for the same parameters.

## Numerical verification

```python
"""Population rates of a damped bond oscillator in the secular approximation.

Result under test: a harmonic mode (angular frequency w), coupled linearly in its
coordinate to a thermal bath, has population jump rates
    W(n -> n-1) = n * kappa * (N + 1),    W(n -> n+1) = (n + 1) * kappa * N
kappa : energy relaxation rate;  N : Bose occupation 1/(exp(hbar w/kT) - 1)
n     : vibrational quantum number
Model tests use hbar = w = 1; the worked example uses eV, ps and K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh
from scipy.special import eval_laguerre

KB = const.k / const.e                   # eV/K
HBAR = const.hbar / const.e * 1e12       # eV ps


def bose(energy, kT):
    return 1.0 / np.expm1(energy / kT)


def rate_matrix(down, up, size):
    """Generator of dP/dt = W P with the derived ladder rates."""
    W = np.zeros((size, size))
    for n in range(1, size):
        W[n - 1, n] += n * down
        W[n, n] -= n * down
        W[n, n - 1] += n * up
        W[n - 1, n - 1] -= n * up
    return W


# ---------------- inputs of the worked example (rough typical values)
quantum = 0.08        # eV, Si-H bending quantum
temperature = 400.0   # K
relax_time = 10.0     # ps
barrier = 2.5         # eV, barrier of the cosine well
kT = KB * temperature
kappa = 1.0 / relax_time
N = bose(quantum, kT)
omega = quantum / HBAR
print(f"bending quantum = {quantum:.3f} eV, temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"Bose occupation N = {N:.4f}")
print(f"angular frequency = {omega:.2f} rad/ps")
print(f"energy relaxation rate kappa = {kappa:.3f} 1/ps")
print(f"secular parameter kappa/omega = {kappa/omega:.2e}")
print(f"basic rates: down {kappa*(N+1):.5f}, up {kappa*N:.5f} 1/ps")

# ---------------- full second-order generator, before the secular step
size = 14
a = np.diag(np.sqrt(np.arange(1.0, size)), 1)
ad = a.T
x = a + ad
one = np.eye(size)
number = np.arange(size)


def dissipator(k):
    """Row-major superoperator of -[x, G rho - rho G^+], shifts included."""
    G = (k * (N + 1) / 2 + 0.25j * k) * a + (k * N / 2 - 0.15j * k) * ad
    Gd = G.conj().T
    return -(np.kron(x @ G, one) - np.kron(x, Gd.T)
             - np.kron(G, x.T) + np.kron(one, (Gd @ x).T))


gap = (number[:, None] - number[None, :]).ravel()
R = dissipator(1.0)
averaged = np.zeros_like(R)
phases = 2 * np.pi * np.arange(7) / 7
for phi in phases:
    turn = np.exp(1j * phi * gap)
    averaged += turn[:, None] * R * turn.conj()[None, :] / len(phases)
diag = number * (size + 1)
off = np.setdiff1d(np.arange(size**2), diag)
assert np.allclose(averaged[np.ix_(diag, diag)],
                   rate_matrix(N + 1, N, size), atol=1e-11)
assert np.max(abs(averaged[np.ix_(diag, off)])) < 1e-11
assert np.max(abs(R[np.ix_(diag, off)])) > 0.1   # coupled before averaging


def nonsecular_deviation(k, psi):
    """Largest population error of the secular equation up to k*t = 1."""
    step = 0.5
    L = dissipator(k) - 1j * np.diag(gap)
    U = expm(L * step)
    V = expm(rate_matrix(k * (N + 1), k * N, size) * step)
    rho = np.outer(psi, psi).astype(complex).ravel()
    P = psi**2
    worst = 0.0
    for _ in range(int(round(1 / (k * step)))):
        rho, P = U @ rho, V @ P
        worst = max(worst, np.max(abs(rho[diag].real - P)))
    return worst


superposed = (one[0] + one[2]) / np.sqrt(2)
dev_strong = nonsecular_deviation(0.04, superposed)
dev_weak = nonsecular_deviation(0.01, superposed)
dev_level = nonsecular_deviation(0.01, one[2])
assert dev_weak < 0.02 and dev_weak < 0.4 * dev_strong
assert dev_level < 0.02
print("largest population error of the secular step, up to kappa t = 1:")
print(f"  start (|0>+|2>)/sqrt2, kappa/omega = 0.04: {dev_strong:.2e}")
print(f"  start (|0>+|2>)/sqrt2, kappa/omega = 0.01: {dev_weak:.2e}")
print(f"  start |2>, kappa/omega = 0.01: {dev_level:.2e}")

# ---------------- microscopic Hamiltonian: oscillator plus 700 bath modes
grid = np.linspace(-9, 9, 121)
u, v = np.meshgrid(grid, grid, indexing="ij")
cell = (grid[1] - grid[0])**2


def fock_characteristic(n, r2):
    return np.exp(-r2 / 4) * eval_laguerre(n, r2 / 2)


def microscopic_populations(k, starts, scaled_times, levels=7):
    modes, top = 700, 3.0
    dw = top / modes
    wk = (np.arange(modes) + 0.5) * dw
    shape = np.cos(np.pi * wk / (2 * top))**2 / np.cos(np.pi / (2 * top))**2
    c = np.sqrt(2 / np.pi * k * wk**2 * shape * dw)
    K = np.diag(np.concatenate(([1 + np.sum(c**2 / wk**2)], wk**2)))
    K[0, 1:] = K[1:, 0] = -c
    lam2, vec = eigh(K)
    assert lam2[0] > 0
    lam = np.sqrt(lam2)
    coth = 1 / np.tanh(wk * quantum / (2 * kT))
    var_q, var_p = coth / (2 * wk), coth * wk / 2
    result = {}
    for s in scaled_times:
        t = s / k
        cos_row = (vec[0] * np.cos(lam * t)) @ vec.T
        sin_row = (vec[0] * np.sin(lam * t) / lam) @ vec.T
        dcos_row = -(vec[0] * lam * np.sin(lam * t)) @ vec.T
        qq = np.sum(cos_row[1:]**2 * var_q + sin_row[1:]**2 * var_p)
        pp = np.sum(dcos_row[1:]**2 * var_q + cos_row[1:]**2 * var_p)
        qp = np.sum(cos_row[1:] * dcos_row[1:] * var_q
                    + sin_row[1:] * cos_row[1:] * var_p)
        noise = np.exp(-0.5 * (qq * u**2 + pp * v**2 + 2 * qp * u * v))
        r2 = ((u * cos_row[0] + v * dcos_row[0])**2
              + (u * sin_row[0] + v * cos_row[0])**2)
        for n in starts:
            chi = fock_characteristic(n, r2) * noise
            result[n, s] = np.array([
                np.sum(chi * fock_characteristic(m, u**2 + v**2))
                * cell / (2 * np.pi) for m in range(levels)])
    return result


starts, scaled_times = (1, 2, 4), (0.25, 0.5, 1.0)
micro_error = []
for k in (0.02, 0.005):
    micro = microscopic_populations(k, starts, scaled_times)
    worst = 0.0
    for (n, s), P in micro.items():
        ladder = expm(rate_matrix(N + 1, N, 40) * s)[:, n]
        worst = max(worst, np.max(abs(P - ladder[:len(P)])))
    micro_error.append(worst)
assert micro_error[1] < 0.02 and micro_error[1] < 0.5 * micro_error[0]
print("largest population difference at the sampled times, 700-mode Hamiltonian vs ladder rates:")
print(f"  kappa/omega = 0.020: {micro_error[0]:.2e}")
print(f"  kappa/omega = 0.005: {micro_error[1]:.2e}")
print("P_n at kappa t = 0.5 from n = 4 (kappa/omega = 0.005), n = 0..4:")
ladder = expm(rate_matrix(N + 1, N, 40) * 0.5)[:, 4]
print("  Hamiltonian:", " ".join(f"{p:.4f}" for p in micro[4, 0.5][:5]))
print("  ladder     :", " ".join(f"{p:.4f}" for p in ladder[:5]))

# ---------------- two-phonon bath: B is a product of two phonon coordinates
band = np.linspace(0.02, 0.06, 401)                       # eV
dE = band[1] - band[0]


def density(E):
    inside = (E > 0.02) & (E < 0.06)
    return np.where(inside, np.sin(np.pi * (E - 0.02) / 0.04)**2, 0.0)


times = np.arange(0, 3000, 4.0)                           # hbar/eV


def correlation(thermal):
    occ = bose(band, thermal)
    wave = np.exp(-1j * np.outer(times, band))
    single = (wave @ (density(band) * (occ + 1))
              + wave.conj() @ (density(band) * occ)) * dE
    return single**2


def spectrum(E, corr):
    f = (np.exp(1j * E * times) * corr).real
    return 2 * (np.sum(f) - f[0] / 2) * 4.0


def phonon_sum(E, thermal, emission):
    partner = E - band
    safe = np.where(partner > 0.01, partner, 0.01)
    n1, n2 = bose(band, thermal) + emission, bose(safe, thermal) + emission
    return 2 * np.pi * np.sum(density(band) * density(partner) * n1 * n2) * dE


corr = correlation(kT)
g_down, g_up = spectrum(quantum, corr), spectrum(-quantum, corr)
assert abs(g_down / phonon_sum(quantum, kT, 1) - 1) < 1e-3
assert abs(g_up / phonon_sum(quantum, kT, 0) - 1) < 1e-3
assert abs(g_up / g_down / np.exp(-quantum / kT) - 1) < 1e-3
corr300 = correlation(KB * 300)
k300 = spectrum(quantum, corr300) - spectrum(-quantum, corr300)
corr_cold = correlation(KB * 10)
k_cold = spectrum(quantum, corr_cold) - spectrum(-quantum, corr_cold)
memory = (np.sum(abs(corr)) - abs(corr[0]) / 2) * 4.0 / abs(corr[0]) * HBAR
assert kappa * memory < 0.05
print(f"two-phonon bath: up/down rate ratio = {g_up/g_down:.5f}")
print(f"  Boltzmann factor exp(-quantum/kT) = {np.exp(-quantum/kT):.5f}")
print(f"  kappa(400 K)/kappa(10 K) = {(g_down-g_up)/k_cold:.3f}")
print(f"  kappa(400 K)/kappa(300 K) = {(g_down-g_up)/k300:.3f}")
print(f"  bath memory time = {memory*1e3:.1f} fs")

# ---------------- worked example: ladder rates and relaxation
W = rate_matrix(kappa * (N + 1), kappa * N, 60)
print("n, down rate (1/ps), up rate (1/ps), level lifetime (ps):")
for n in range(6):
    lower = W[n - 1, n] if n else 0.0
    life = -1 / W[n, n]
    assert abs(life * kappa * (n * (2 * N + 1) + N) - 1) < 1e-10
    print(f"  {n}  {lower:.4f}  {W[n+1, n]:.4f}  {life:.3f}")
P = expm(W * 10.0)[:, 3]
mean = np.arange(60) @ P
assert abs(mean - (N + (3 - N) * np.exp(-kappa * 10.0))) < 1e-8
late = expm(W * 400.0)[:, 3]
assert np.allclose(late[1:6] / late[:5], np.exp(-quantum / kT), rtol=1e-6)
print("populations 10 ps after start in n = 3, n = 0..4:")
print("  " + " ".join(f"{p:.4f}" for p in P[:5]))
print(f"mean quantum number after 10 ps = {mean:.4f}")

# ---------------- neglected effects: cosine well with the same curvature
height = barrier / quantum
wave_k = np.sqrt(2 / height)
points = 181
z = np.linspace(-np.pi / wave_k, np.pi / wave_k, points + 2)[1:-1]
dz = z[1] - z[0]
i = np.arange(points)
diff = i[:, None] - i[None, :]
kinetic = np.where(diff == 0, np.pi**2 / 6,
                   (-1.0)**diff / np.where(diff == 0, 1, diff)**2) / dz**2
well = height / 2 * (1 - np.cos(wave_k * z))
E, states = eigh(kinetic + np.diag(well))
q = states.T @ (z[:, None] * states)
fall = (E[1] - E[0]) - (E[2] - E[1])
assert abs(fall / (quantum / (4 * barrier)) - 1) < 0.1
strength5 = q[4, 5]**2 / (5 * q[0, 1]**2)
triple = q[0, 3]**2 / q[2, 3]**2
bath5 = spectrum((E[5] - E[4]) * quantum, corr) / spectrum(
    (E[1] - E[0]) * quantum, corr)
path = np.linspace(0, 2 * np.pi / wave_k, 20001)
excess = height / 2 * (1 - np.cos(wave_k * path)) - E[5]
action = 2 * np.sum(np.sqrt(2 * np.clip(excess, 0, None))) * (path[1] - path[0])
attempt = omega * 1e12 / (2 * np.pi)
log_tunnel = np.log10(attempt) - action / np.log(10)
log_escape = np.log10(attempt) - barrier / kT / np.log(10)
print(f"neglected effects, cosine well with barrier {barrier:.1f} eV:")
print(f"  fall of level spacing per quantum, lowest levels = {fall*quantum*1e3:.3f} meV")
print(f"  damping energy hbar*kappa = {HBAR*kappa*1e3:.4f} meV")
print(f"  squared matrix element 5->4 over 5 times that of 1->0 = {strength5:.4f}")
print(f"  squared matrix element 3->0 over 3->2 = {triple:.2e}")
print(f"  bath spectrum at 5->4 over that at 1->0 = {bath5:.4f}")
print(f"  log10 of tunnelling rate from n = 5 in 1/s = {log_tunnel:.1f}")
print(f"  log10 of over-barrier rate in 1/s = {log_escape:.1f}")

# two equivalent bending directions, each with its own equal bath
small = np.diag(np.sqrt(np.arange(1.0, 7)), 1)
ax, ay = np.kron(small, np.eye(7)), np.kron(np.eye(7), small)
up_total = np.diag(ax @ ax.T + ay @ ay.T)
for nx in range(3):
    for ny in range(3):
        assert abs(up_total[7 * nx + ny] - (nx + ny + 2)) < 1e-12
print(f"  ground-level up rate, twofold bend = {up_total[0]*kappa*N:.5f} 1/ps")
current, section = 1e6, 1e-17                 # A/cm2, cm2
carrier = current * section / const.e * 1e-12
print(f"  carriers: {current:.0e} A/cm2, cross-section {section:.0e} cm2")
print(f"  carrier excitation rate = {carrier:.2e} 1/ps")
print(f"  carrier rate over thermal up rate = {carrier/(kappa*N):.2e}")
print("finished without a failed check")
```

Printed output:

```
bending quantum = 0.080 eV, temperature = 400 K
thermal energy kT = 0.03447 eV
Bose occupation N = 0.1089
angular frequency = 121.54 rad/ps
energy relaxation rate kappa = 0.100 1/ps
secular parameter kappa/omega = 8.23e-04
basic rates: down 0.11089, up 0.01089 1/ps
largest population error of the secular step, up to kappa t = 1:
  start (|0>+|2>)/sqrt2, kappa/omega = 0.04: 2.79e-02
  start (|0>+|2>)/sqrt2, kappa/omega = 0.01: 7.67e-03
  start |2>, kappa/omega = 0.01: 6.03e-04
largest population difference at the sampled times, 700-mode Hamiltonian vs ladder rates:
  kappa/omega = 0.020: 2.07e-02
  kappa/omega = 0.005: 5.12e-03
P_n at kappa t = 0.5 from n = 4 (kappa/omega = 0.005), n = 0..4:
  Hamiltonian: 0.0287 0.1556 0.3244 0.3192 0.1441
  ladder     : 0.0294 0.1579 0.3262 0.3178 0.1417
two-phonon bath: up/down rate ratio = 0.09818
  Boltzmann factor exp(-quantum/kT) = 0.09818
  kappa(400 K)/kappa(10 K) = 1.949
  kappa(400 K)/kappa(300 K) = 1.243
  bath memory time = 48.3 fs
n, down rate (1/ps), up rate (1/ps), level lifetime (ps):
  0  0.0000  0.0109  91.849
  1  0.1109  0.0218  7.538
  2  0.2218  0.0327  3.930
  3  0.3327  0.0435  2.658
  4  0.4435  0.0544  2.008
  5  0.5544  0.0653  1.614
populations 10 ps after start in n = 3, n = 0..4:
  0.2639 0.4057 0.2420 0.0730 0.0132
mean quantum number after 10 ps = 1.1725
neglected effects, cosine well with barrier 2.5 eV:
  fall of level spacing per quantum, lowest levels = 0.652 meV
  damping energy hbar*kappa = 0.0658 meV
  squared matrix element 5->4 over 5 times that of 1->0 = 1.0346
  squared matrix element 3->0 over 3->2 = 9.33e-07
  bath spectrum at 5->4 over that at 1->0 = 0.9945
  log10 of tunnelling rate from n = 5 in 1/s = -69.1
  log10 of over-barrier rate in 1/s = -18.2
  ground-level up rate, twofold bend = 0.02177 1/ps
  carriers: 1e+06 A/cm2, cross-section 1e-17 cm2
  carrier excitation rate = 6.24e-05 1/ps
  carrier rate over thermal up rate = 5.73e-03
finished without a failed check
```
